Dear colleague,

Can two localized modes tell us how stiff the short C–C bond of a carbon pair in a silicon chain is? Here are data made up for this exercise. The carbons move in phase at ω₁ = 545 ± 1 cm⁻¹ and in opposition at ω₂ = 840 ± 2 cm⁻¹. The errors are independent standard errors. Find the force constants gK of the C–C bond and hK of the two Si–C bonds, where K belongs to Si–Si.

MODEL. The atoms move along the chain, with harmonic nearest-neighbour springs. The masses are m = 12 amu (C) and M = 28.085 amu (Si), so μ = m/M = 0.427. The band top ω_m obeys K = Mω_m²/4. I assume that it equals the compiled Si TO frequency, 517 cm⁻¹ (300 K, Ioffe Institute). Let Ω = ω/ω_m.

DERIVATION. Above the band, successive silicon displacements alternate in sign and shrink by a factor x, 0 < x < 1. The host equation gives Ω² = (2 + x + 1/x)/4. Let a be the displacement of one carbon, b that of its silicon neighbour, and q = 1 + 1/x. The silicon equation becomes

(q − h)b = −ha.

The Si–C spring therefore pulls the carbon back with force KSa, where S = 1/(1/h − 1/q). In opposition the C–C spring adds 2gKa. Hence

in phase: 4μΩ₁² = S₁
in opposition: 4μΩ₂² = 2g + S₂.

With t = √(1 − 1/Ω²), the host equation gives 1/q = (1 − t)/2. The inversion is then

1/h = (1 − t₁)/2 + 1/(4μΩ₁²)
g = 2μΩ₂² − 1/(2D), D = 1/h − (1 − t₂)/2.

THRESHOLDS. The right side for 1/h falls steadily from Ω₁ = 1, so an in-phase mode exists if and only if h > 4μ/(1 + 2μ). The pair then acts as one impurity of mass M′ = 2m with two altered bonds: M′/M < h/(2 − h), or any mass if h ≥ 2.

For h < 2 the right side for g rises steadily with Ω₂, so one opposed mode exists if and only if g > 2μ − h/(2 − h). Setting μ = h = 1 leaves a single altered bond: g > 1 and ω² = ω_m²g²/(2g − 1).

For h > 2 and g → ∞, an opposed mode with the carbons at rest remains at q = h, so ω² = ω_m²h²/(4(h − 1)).

ERRORS. Hold ω_m and μ fixed and differentiate to first order:

σ_h = h²(1/t₁ + 1/μ)σ₁/(2Ω₁³ω_m)
σ_g² = (Bσ₂)² + [σ_h/(2D²h²)]²
B = [4μΩ₂ + 1/(4D²t₂Ω₂³)]/ω_m.

A positive error in ω₁ raises h and lowers g, so the errors of h and g are anticorrelated.

ANSWER. The reduced frequencies are Ω₁ = 1.0542 and Ω₂ = 1.6248. They give

h = 1.152 ± 0.006
g = 1.600 ± 0.012.

In this model the C–C bond is stiffer than both the Si–C and the Si–Si bonds. The inferred h exceeds its threshold, 0.922. At this h the threshold for g is negative, so the opposed mode would exist for every positive g. The two parts of σ_g are 0.0112 from ω₂ and 0.0039 from ω₁: to sharpen g, remeasure the opposed mode first.